# Mackey's intertwining number and the irreducibility criterion

## Conventions and statement

**What "norm" means.** All representations are finite-dimensional and complex until the last section. For characters $\phi,\psi$ of a finite group $K$, put

$$\langle\phi,\psi\rangle_K=\frac1{|K|}\sum_{x\in K}\phi(x)^*\psi(x).$$

By Schur orthogonality this equals $\sum_i p_iq_i$, where $p_i,q_i$ are the multiplicities of the irreducible representations in the two. It is also the dimension of $\mathrm{Hom}_K$, the space of linear maps that intertwine them. The norm is $\langle\phi,\phi\rangle_K=\sum_i p_i^2$, with no square root.

**What is induced.** Let $H$ be a subgroup of a finite group $G$ with identity $e$. Let $\gamma$ represent $H$ on a nonzero space $W$, with character $\chi$. A dot extends a function by zero outside $H$. Choose representatives $t_1=e,t_2,\dots,t_r$ of the left cosets $tH$. The induced representation $\Gamma=\mathrm{Ind}_H^G\gamma$ acts on the direct sum $V$ of $r$ copies of $W$ through the blocks

$$\Gamma(g)_{ij}=\dot\gamma(t_i^{-1}gt_j).\tag{1}$$

Since $g$ permutes the cosets, each block row and each block column holds one nonzero block. Call the character $\Theta$.

**Where the conjugate lives.** For $s\in G$, define $\gamma^s(x)=\gamma(s^{-1}xs)$. This represents $sHs^{-1}$, so $\gamma$ and $\gamma^s$ are compared on their common domain $H_s=H\cap sHs^{-1}$. Their overlap there is

$$n(s)=\frac1{|H_s|}\sum_{x\in H_s}\chi(x)^*\chi(s^{-1}xs).\tag{2}$$

**The result.** The double cosets $HsH=\{hsk:h,k\in H\}$ partition $G$. Let $S$ contain one element of each, with $e$ representing $H$. Then

$$\langle\Theta,\Theta\rangle_G=\sum_{s\in S}n(s).\tag{3}$$

The representation $\Gamma$ is irreducible if and only if $\gamma$ is irreducible and $n(s)=0$ for every $s\notin H$.

## First derivation: summing characters

**Removing the coset representatives.** The trace of (1) is $\sum_i\dot\chi(t_i^{-1}gt_i)$. Replacing $t_i$ by $t_ih$ conjugates the argument by $h\in H$, which preserves both membership of $H$ and the value of $\chi$. All $|H|$ members of a coset therefore contribute equally:

$$\Theta(g)=\frac1{|H|}\sum_{a\in G}\dot\chi(a^{-1}ga).$$

**Where the intersection comes from.** Insert this twice in the norm:

$$\langle\Theta,\Theta\rangle_G=\frac1{|G||H|^2}\sum_{g,a,b\in G}\dot\chi(a^{-1}ga)^*\,\dot\chi(b^{-1}gb).$$

At fixed $a$, substitute $x=a^{-1}ga$ and $s=a^{-1}b$, each of which runs once through $G$. Then $b^{-1}gb=s^{-1}xs$, the summand no longer contains $a$, and the sum over $a$ cancels $|G|$. The first dotted factor confines $x$ to $H$ and the second confines it to $sHs^{-1}$. Hence

$$\langle\Theta,\Theta\rangle_G=\frac1{|H|^2}\sum_{s\in G}|H_s|\,n(s).\tag{4}$$

**Why the representative does not matter.** Take $s'=hsk$ with $h,k\in H$. Then $H_{s'}=hH_sh^{-1}$, a group of the same order. For $x'=hxh^{-1}$ with $x\in H_s$,

$$s'^{-1}x's'=k^{-1}(s^{-1}xs)k.$$

Both arguments in (2) are thus conjugated within $H$, and $n(s')=n(s)$. The summand of (4) is constant on each double coset.

**Why no weight survives.** Count the pairs $(h,k)$ with $hsk=s$. This equation says $h=sk^{-1}s^{-1}$, so $h$ may be any element of $H_s$, and it then fixes $k$. Multiplication on the left and right carries these pairs onto those giving any other element of $HsH$. The $|H|^2$ pairs therefore cover each element $|H_s|$ times:

$$|HsH|=\frac{|H|^2}{|H_s|}.\tag{5}$$

Collecting (4) by double cosets gives each $n(s)$ the weight $|HsH||H_s|/|H|^2=1$. This proves (3).

**Why terms cannot cancel.** Each $n(s)$ is an inner product of two characters of $H_s$, hence a non-negative integer. The identity term is $n(e)=\langle\chi,\chi\rangle_H\ge1$. The total is 1 if and only if $n(e)=1$ and all other terms vanish. Since norm 1 is equivalent to irreducibility, this is the criterion.

## Second derivation: constructing the commuting operators

**What is counted.** We now find, without taking traces, the space $\mathrm{End}_G(V)$ of operators $T$ that commute with every $\Gamma(g)$. Let $J:W\to V$ insert a vector as the first block, and let $P:V\to W$ extract that block. For $h\in H$, equation (1) gives

$$\Gamma(h)J=J\gamma(h),\qquad P\Gamma(h)=\gamma(h)P.$$

It also shows that $\Gamma(t_j)J$ inserts block $j$ and that $P\Gamma(t_i^{-1})$ extracts block $i$.

**One function holds every block.** For a commuting $T$, define $F(g)=PT\Gamma(g)J$, an operator on $W$. Moving $\Gamma(t_i^{-1})$ through $T$ gives

$$T_{ij}=P\Gamma(t_i^{-1})\,T\,\Gamma(t_j)J=F(t_i^{-1}t_j).$$

Moving $\Gamma(h)$ through $T$ in the same way gives

$$F(hgk)=\gamma(h)F(g)\gamma(k),\qquad h,k\in H.\tag{6}$$

**The converse.** Take any $F$ obeying (6) and define $T_{ij}=F(t_i^{-1}t_j)$. In each of the following sums one term survives, and (6) absorbs its factor $\gamma$:

$$[T\Gamma(g)]_{ij}=\sum_lF(t_i^{-1}t_l)\,\dot\gamma(t_l^{-1}gt_j)=F(t_i^{-1}gt_j),$$

$$[\Gamma(g)T]_{ij}=\sum_l\dot\gamma(t_i^{-1}gt_l)\,F(t_l^{-1}t_j)=F(t_i^{-1}gt_j).$$

So $T$ commutes with $\Gamma$, and the block $i=j=1$ returns $F(g)$. Commuting operators and solutions of (6) are in linear one-to-one correspondence.

**Why double cosets appear.** Equation (6) links values of $F$ within a double coset and imposes no relation between different ones. On $HsH$, the function is fixed by the single operator $A=F(s)$.

**Why that operator is constrained.** For $x\in H_s$, the element $xs$ can also be written $s(s^{-1}xs)$, with $s^{-1}xs\in H$. Applying (6) to both forms requires

$$\gamma(x)A=A\gamma^s(x),\qquad x\in H_s.\tag{7}$$

**Why there is no further constraint.** Given (7), set $F(hsk)=\gamma(h)A\gamma(k)$. If $hsk=h'sk'$, then $x=h'^{-1}h=sk'k^{-1}s^{-1}$ lies in $H_s$, and

$$\gamma(h)A\gamma(k)=\gamma(h')\gamma(x)A\gamma(k)=\gamma(h')A\gamma(k'k^{-1})\gamma(k)=\gamma(h')A\gamma(k').$$

Thus $F$ is well defined and obeys (6). We have constructed an isomorphism of vector spaces,

$$\mathrm{End}_G(V)\cong\bigoplus_{s\in S}\mathrm{Hom}_{H_s}(\gamma^s,\gamma).\tag{8}$$

Its dimensions, written as character inner products, give (3).

**The criterion without characters.** For an irreducible representation, Schur's lemma makes every commuting operator a scalar. For a reducible one, Maschke's theorem supplies an invariant complement to a proper invariant subspace, hence a commuting projector that is not a scalar. Irreducibility is therefore equivalent to $\dim\mathrm{End}_G(V)=1$. The summand $s=e$ in (8) is $\mathrm{End}_H(W)$, which contains the identity. The total dimension is 1 if and only if $\gamma$ is irreducible and (7) forces $A=0$ for every $s\notin H$.

## The representation E of ammonia

**The model.** Assume NH₃ to be a pyramid with three equivalent hydrogen atoms. Its group $C_{3v}$ is generated by a threefold rotation $c$ and a reflection $\sigma$, with $\sigma c\sigma=c^{-1}$. The irreducible representations are the trivial $A_1$, the representation $A_2$ that is $-1$ on reflections, and the two-dimensional $E$.

**The reflection term.** Take $H=C_3$ and $\gamma_m(c)=\omega^m$, with $\omega=e^{2\pi i/3}$ and $m=0,\pm1$. This subgroup is normal, so $H_\sigma=H$, $S=\{e,\sigma\}$ and $\gamma_m^\sigma=\gamma_{-m}$. Equation (2) gives $n(e)=1$ and

$$n(\sigma)=\frac13\sum_{k=0}^2\omega^{-2mk}=\delta_{m0}.$$

The second route agrees: (7) reads $\omega^mA=\omega^{-m}A$, which forces $A=0$ for $m=\pm1$. Either complex representation of $C_3$ thus induces $E$.

**The matrices.** With $t_2=\sigma$, equation (1) becomes

$$\Gamma(c)=\begin{pmatrix}\omega^m&0\\0&\omega^{-m}\end{pmatrix},\qquad\Gamma(\sigma)=\begin{pmatrix}0&1\\1&0\end{pmatrix}.$$

For $m=\pm1$ the character is $2,-1,0$ on the identity, rotations and reflections. For $m=0$ the sum and difference of the basis vectors carry $A_1$ and $A_2$.

**The orbitals.** Assume one orthonormal orbital $\varphi_j$ on each hydrogen, with $c\varphi_j=\varphi_{j+1}$ and $\sigma\varphi_j=\varphi_{-j}$, indices taken modulo 3. The combinations

$$\psi_m=\frac1{\sqrt3}\sum_{j=0}^2\omega^{-mj}\varphi_j$$

obey $c\psi_m=\omega^m\psi_m$ and $\sigma\psi_m=\psi_{-m}$. The pair $\psi_1,\psi_{-1}$ realises the matrices of $E$. For $m=0$, however, $\sigma\psi_0=\psi_0$. Induction takes the two copies as independent, so this single orbital carries just the $A_1$ part of $A_1\oplus A_2$.

**Why ordinary cosets would miscount.** The three orbitals together carry the representation induced from the trivial one of $C_s=\{e,\sigma\}$. There are three left cosets but two double cosets: $H_c=\{e\}$, so by (5) $HcH$ contains all four elements outside $H$. Each double coset contributes 1.

By (8), an invariant Hamiltonian on these orbitals has two parameters: a diagonal element $F(e)=\alpha$ and an off-diagonal element $F(c)=\beta$, both real by Hermiticity. Its eigenvalues are $\alpha+2\beta$ on $\psi_0$ and $\alpha-\beta$ on $\psi_{\pm1}$.

**The two sides of (3).** The norms below are summed directly from the traces of the six matrices.

| $H$ | $\gamma$ | $n(e)$ | Other term | Norm | $\Gamma$ |
|---|---|---|---|---|---|
| $C_3$ | $\gamma_{\pm1}$ | 1 | 0 | 1 | $E$ |
| $C_3$ | $\gamma_0$ | 1 | 1 | 2 | $A_1\oplus A_2$ |
| $C_s$ | trivial | 1 | 1 | 2 | $A_1\oplus E$ |

**A term can exceed 1.** Induce $E$ onward to $T_d$, the permutation group of four tetrahedral vertices, with $H=C_{3v}$ fixing vertex 4. Let $s$ exchange vertices 3 and 4. Then $H_s$ consists of $e$ and the reflection exchanging 1 and 2, which commutes with $s$. By (5), $HsH$ contains all 18 elements outside $H$. Here $n(s)=(2^2+0^2)/2$, and (3) gives the norm 3. Directly, $\Theta$ is 8 on the identity, $-1$ on the eight threefold rotations and zero elsewhere, so the norm is $(8^2+8)/24$, again 3.

## What each route assumes

**The character route** assumes a finite $G$ and a finite-dimensional complex $W$. It sums over all group elements, divides by group orders and uses the invariance of the trace under conjugation. These steps establish (3) as an identity between sums. Schur orthogonality then makes each term a non-negative integer and identifies norm 1 with irreducibility. The outcome is the number of independent commuting operators.

**The operator route** uses the group law, linearity and a finite number of cosets. It neither divides by a group order nor takes a complex conjugate. The isomorphism (8) therefore holds over any field, and for an infinite $G$ when $H$ has finite index. The outcome is the commuting operators themselves, through $T_{ij}=F(t_i^{-1}t_j)$.

**The criterion** needs more than (8). Maschke's theorem was used to pass from a one-dimensional space of commuting operators to irreducibility, and the scalar form of Schur's lemma for the reverse step. Both hold for a finite group over an algebraically closed field whose characteristic does not divide $|G|$.

**The real numbers do not suffice.** Let $u$ generate $G=C_4$, and take $H=\{e,u^2\}$ with $\gamma(u^2)=-1$. As $G$ is abelian, $\gamma^u=\gamma$, and the summand $s=u$ in (8) has dimension 1. Yet (1) gives

$$\Gamma(u)=\begin{pmatrix}0&-1\\1&0\end{pmatrix},$$

whose characteristic polynomial $\lambda^2+1$ has no real root. This representation is irreducible over the reals despite the nonzero term. Over the complex numbers it splits into the eigenspaces $\lambda=\pm i$, as the criterion requires.